# Frozen-potential anisotropy in DFT+U: a two-orbital counter-example

## What symmetry and dimensions allow

Consider one electron in two d orbitals separated by a crystal-field splitting \(\Delta>0\). Its spin is saturated along a direction at angle \(\theta\) to the \(z\) axis. Spin-orbit coupling acts on the orbitals as an imaginary matrix proportional to \(\lambda\cos\theta\), where \(\lambda\) is an energy. Everything else in the Hamiltonian is real. Complex conjugation therefore changes the sign of \(\lambda\cos\theta\) and leaves the energies unchanged, so the energy is even in \(\lambda\cos\theta\). With a Hubbard parameter \(U\) as the only other energy, the anisotropy must have the form

\[
A\equiv E(90^\circ)-E(0^\circ)=\frac{\lambda^2}{\Delta}\,g\!\left(\frac U\Delta\right)+O(\lambda^4).
\]

One electron cannot interact with itself, so the correct \(g\) is a constant. This gives a sharp test of the magnetic force theorem, which replaces \(A\) by a difference of eigenvalue sums in one frozen potential. If its \(g\) depends on \(U\), it is wrong at leading order, however weak the spin-orbit coupling.

## The model

The orbitals are \(d_{x^2-y^2}\propto\cos2\phi\) and \(d_{xy}\propto\sin2\phi\), in this order, and \(\tau_x,\tau_y,\tau_z\) are Pauli matrices in their space. With \(\hbar=1\) and \(L_z=-i\partial_\phi\),

\[
L_z\sin2\phi=-2i\cos2\phi,\qquad L_z\cos2\phi=2i\sin2\phi ,
\]

so \(L_z=2\tau_y\). The operators \(L_x\) and \(L_y\) change \(m\) by \(\pm1\). The pair contains only \(m=\pm2\), so their matrix elements within it vanish.

The saturated spin has \(\langle\mathbf S\rangle=\tfrac12(\sin\theta,0,\cos\theta)\). The coupling \(\xi\mathbf L\cdot\mathbf S\) then becomes \(\xi\cos\theta\,\tau_y\). With \(\lambda=2\xi\),

\[
h(\theta)=\tfrac12\Delta\,\tau_z+\tfrac12\lambda\cos\theta\,\tau_y=\tfrac12\,\mathbf b\cdot\boldsymbol\tau,\qquad \mathbf b=(0,\lambda\cos\theta,\Delta).
\]

Spin mixing and the other d orbitals are left out. Their contributions are also of order \(\xi^2\), so the numbers and formulas below belong to the pair alone. The Hubbard correction is the rotationally invariant form with effective parameter \(U\),

\[
E_U=\tfrac U2\,\mathrm{Tr}(n-n^2),\qquad V=\frac{\partial E_U}{\partial n}=U\left(\tfrac12-n\right),
\]

where \(n\) is the occupation matrix. The potential follows from \(dE_U=\tfrac U2\mathrm{Tr}(dn-2n\,dn)\). For one electron write \(n=\tfrac12(1+\mathbf p\cdot\boldsymbol\tau)\), which gives \(V=-\tfrac U2\mathbf p\cdot\boldsymbol\tau\). The component \(p_y=\langle\tau_y\rangle\) is the imaginary part of \(n\) and carries the orbital moment, \(\langle L_z\rangle=2p_y\).

## The counter-example

**Self-consistent result.** One electron in a pure state has \(n^2=n\) and \(|\mathbf p|=1\), so \(E_U=0\). The energy is \(\mathrm{Tr}(hn)=\tfrac12\mathbf b\cdot\mathbf p\), with its minimum at \(\mathbf p=-\mathbf b/|\mathbf b|\). This state is self-consistent, because

\[
h+V=\tfrac12(\mathbf b-U\mathbf p)\cdot\boldsymbol\tau=\tfrac12\,(|\mathbf b|+U)\,\frac{\mathbf b}{|\mathbf b|}\cdot\boldsymbol\tau
\]

has its ground state along \(-\mathbf b/|\mathbf b|\). With \(D=\sqrt{\Delta^2+\lambda^2}\),

\[
A=\tfrac12(D-\Delta)\simeq\frac{\lambda^2}{4\Delta}.
\]

Here \(g=\tfrac14\), independent of \(U\), as required.

**Potential frozen from \(x\).** For \(\theta=90^\circ\) the spin-orbit term vanishes in the pair, so this reference coincides with a run without spin-orbit coupling. It has \(\mathbf p=(0,0,-1)\) and \(V=\tfrac U2\tau_z\), which widens the gap to \(\Delta+U\). The lowest eigenvalues of \(h+V\) for the two directions give

\[
F_x=\tfrac12\left[\sqrt{(\Delta+U)^2+\lambda^2}-(\Delta+U)\right]\simeq\frac{\lambda^2}{4(\Delta+U)}=\frac{\lambda^2}{4\Delta}(1-r),\qquad r=\frac{U}{\Delta+U}.
\]

**Potential frozen from \(z\).** Now \(\mathbf p=-(0,\lambda,\Delta)/D\) and \(V=\tfrac{U}{2D}(\lambda\tau_y+\Delta\tau_z)\). For the moment along \(z\) the lowest eigenvalue is \(-\tfrac12(D+U)\). For the moment along \(x\), \(h+V=\tfrac12\mathbf c\cdot\boldsymbol\tau\) with \(\mathbf c=(0,\,U\lambda/D,\,\Delta+U\Delta/D)\), and

\[
|\mathbf c|^2=\Delta^2+\frac{2U\Delta^2}{D}+\frac{U^2(\lambda^2+\Delta^2)}{D^2}=\Delta^2+U^2+\frac{2U\Delta^2}{D}.
\]

Subtracting the eigenvalues,

\[
F_z=\tfrac12\left[D+U-\sqrt{\Delta^2+U^2+2U\Delta^2/D}\right].
\]

For small \(\lambda\), \(D\simeq\Delta+\lambda^2/2\Delta\) and \(2U\Delta^2/D\simeq2U\Delta-U\lambda^2/\Delta\). The root becomes \(\Delta+U-U\lambda^2/[2\Delta(\Delta+U)]\), so

\[
F_z\simeq\tfrac12\left[\frac{\lambda^2}{2\Delta}+\frac{U\lambda^2}{2\Delta(\Delta+U)}\right]=\frac{\lambda^2}{4\Delta}(1+r).
\]

The same theorem applied to the same system gives too little or too much, depending on the reference. Both errors are of order \(\lambda^2\), like \(A\) itself.

**Numbers.** Take \(\Delta=10\), \(\xi=2\), hence \(\lambda=4\), and \(U=100\), all in millihartree (mEh). Then \(D=\sqrt{100+16}=10.770\) mEh and

- \(A=\tfrac12(10.770-10)=0.385\) mEh, or 10.5 meV;
- \(F_x=\tfrac12(\sqrt{110^2+16}-110)=0.036\) mEh, or 1.0 meV;
- \(F_z=0.711\) mEh, or 19.4 meV.

The dependence on \(U\) is as follows.

| \(U\) (mEh) | \(F_x/A\) | \(F_z/A\) |
|---:|---:|---:|
| 0 | 1.000 | 1.000 |
| 10 | 0.514 | 1.468 |
| 50 | 0.173 | 1.778 |
| 100 | 0.094 | 1.847 |
| 200 | 0.049 | 1.886 |

At \(U=0\) there is no potential to freeze, and the theorem is exact in this model. For \(U\to\infty\), \(F_x\to0\), while the root in \(F_z\) tends to \(U+\Delta^2/D\). Therefore

\[
\frac{F_z}{A}\to\frac{D-\Delta^2/D}{D-\Delta}=\frac{D+\Delta}{D}=1+\frac\Delta D ,
\]

which is 1.93 here and approaches 2 only for weak spin-orbit coupling.

The orbital moment shows the cause. For the moment along \(z\), the self-consistent value is \(\langle L_z\rangle=-2\lambda/D=-0.743\). In the potential frozen from \(x\) it is \(-2\lambda/\sqrt{(\Delta+U)^2+\lambda^2}=-0.073\). The frozen potential charges \(U\) times the weight that leaves the real reference orbital, although for one electron that departure costs no interaction energy.

The omitted couplings change the numbers but not the failure. Place \(d_{xz}\) and \(d_{yz}\) 40 mEh above \(d_{xy}\), keep the spin saturated and let \(U\) act on the whole shell. The moment along \(x\) then mixes \(d_{xy}\) with \(d_{xz}\), so the \(x\) reference is no longer a run without spin-orbit coupling. The result is \(A=0.360\) mEh, while the frozen potential gives 0.029 mEh from the reference without spin-orbit coupling, \(-0.007\) mEh, the wrong sign, from \(x\), and 0.704 mEh from \(z\). In the pair alone, a finite exchange splitting \(B=100\) mEh adds a spin-flip term \(\xi^2/(\Delta+B)=0.036\) mEh for the moment along \(x\), as large as \(F_x\), and lowers \(A\) to 0.349 mEh.

## The general statement

The result does not depend on having an isolated electron. Let the pair hybridize with other orbitals, so that its occupations can be fractional, and let the Hamiltonian be \(h_0+\tfrac12s\tau_y\) with \(h_0\) real and \(s=\lambda\cos\theta\). Assume that the self-consistent state at \(s=0\) is real, has a gap and is stable, and follow the solution that grows continuously out of it. With the occupied (\(o\)) and empty (\(u\)) states of that reference, define the bare response

\[
\chi=\sum_{o,u}\frac{|\langle u|\tau_y|o\rangle|^2}{\varepsilon_u-\varepsilon_o}.
\]

Then, to second order in \(\lambda\),

\[
A=\frac{\chi\lambda^2}{4(1-U\chi)},\qquad F_x=A(1-U\chi),\qquad F_z=A(1+U\chi).
\]

**Proof.** Write \(n=\tfrac12(N+\mathbf p\cdot\boldsymbol\tau)\), with \(N\) the local occupation and \(q=p_y\). The potential is \(V=\tfrac U2(1-N)-\tfrac U2\mathbf p\cdot\boldsymbol\tau\). Complex conjugation maps the solution at \(s\) onto the one at \(-s\) and reverses \(q\) alone. Hence \(q\) is odd in \(s\), while \(N,p_x,p_z\) are even and change only at order \(s^2\). To first order the electrons thus feel the perturbation \(\tfrac12f\tau_y\) with \(f=s-Uq\), and first-order perturbation theory gives

\[
q=2\sum_{o,u}\frac{\tfrac12 f\,|\langle u|\tau_y|o\rangle|^2}{\varepsilon_o-\varepsilon_u}=-\chi f=-\chi(s-Uq)
\quad\Rightarrow\quad q=-\frac{\chi s}{1-U\chi}.
\]

Stability requires \(U\chi<1\). Producing \(q\) costs \(q^2/4\chi\) in one-electron energy, namely the band-energy change \(-\chi f^2/4\) minus the field energy \(\tfrac12fq=-\tfrac12\chi f^2\). The Hubbard term returns \(-Uq^2/4\), so the curvature is positive only if \(1/\chi>U\).

The total energy is stationary with respect to the state, so \(dE/ds=\tfrac12q\). Integration gives \(E(s)=E(0)-\chi s^2/[4(1-U\chi)]\), and \(A=E(0)-E(\lambda)\) is the first formula.

In the potential frozen from \(x\), the perturbation is \(\tfrac12s\tau_y\) alone. The eigenvalue sum changes by \(-\chi s^2/4\), so \(F_x=\chi\lambda^2/4=A(1-U\chi)\).

In the potential frozen from \(z\), the term \(-\tfrac U2q_z\tau_y\) with \(q_z=-\chi\lambda/(1-U\chi)\) is present for both directions. The fields are

\[
f_z=\lambda-Uq_z=\frac{\lambda}{1-U\chi},\qquad f_x=-Uq_z=\frac{U\chi\lambda}{1-U\chi}.
\]

The order-\(\lambda^2\) changes of the real part of \(V\) are also common to both directions and cancel in the difference at this order. Therefore

\[
F_z=\frac\chi4\,(f_z^2-f_x^2)=\frac{\chi\lambda^2}{4}\,\frac{1-U^2\chi^2}{(1-U\chi)^2}=A(1+U\chi).\qquad\blacksquare
\]

For the isolated pair the gap is \(\Delta+U\) and \(|\langle u|\tau_y|o\rangle|=1\), so \(U\chi=r\), and the earlier expansions return.

**A hybridized case.** Couple each orbital to its own ligand level at \(-150\) mEh by a hopping of 60 mEh, and put three electrons in the four states. With the moment along \(x\), the local occupations are 0.07 and 1.00. The sum over states gives \(U\chi=0.903\). At \(\lambda=0.1\) mEh the computed ratios are \(F_x/A=0.097\) and \(F_z/A=1.903\), as the formulas above require. At \(\lambda=4\) mEh the results are \(A=0.357\), \(F_x=0.036\) and \(F_z=0.658\) mEh, so the failure persists when one of the two orbitals is fractionally occupied.

## When the force theorem does hold

The force theorem rests on an expansion about the reference \(n_0\). For the Hubbard term it is an identity:

\[
E_U[n]=E_U[n_0]+\mathrm{Tr}(V_0\,\delta n)-\tfrac U2\mathrm{Tr}(\delta n^2).
\]

Dropping the last term leaves eigenvalue sums in the frozen potential. That term is indeed quadratic in \(\delta n\), but \(\delta n\simeq\tfrac12q\tau_y\) is of first order in \(\lambda\). The neglected energy is then of order \(\lambda^2\), the order of the anisotropy.

Suppose instead that the interaction depends smoothly on the real part of \(n\) only. The visible change is then of order \(\lambda^2\), and the remainder is \(O(\lambda^4)\), both in the self-consistent state and in the ground state of the frozen potential. Let \(B\) be the lowest eigenvalue sum in the frozen potential and \(C\) the constant of the expansion. Using the frozen-potential state as a trial state gives \(E\le B+C+O(\lambda^4)\). Evaluating the expansion in the self-consistent state gives \(E\ge B+C-O(\lambda^4)\). The theorem therefore holds with a relative error of order \(\lambda^2\).

Replacing the interaction by \(-\tfrac U4p_z^2\) shows this. The frozen result differs from the self-consistent one, 0.0364 mEh, by \(-3.0\times10^{-4}\) of its value, and by \(-7.5\times10^{-5}\) when \(\lambda\) is halved. Agreement with the force theorem is not correctness, however: this functional misses the exact one-electron value of 0.385 mEh by a factor of about ten. The argument also concerns saturated spins. First-order spin canting, left out here, would need its own examination.

## What it means for the occupation matrix to rotate

In a free ion there is no crystal field, and a rigid rotation is the right operation. Take one d electron with \(h=\xi\mathbf L\cdot\mathbf S-B\,\hat{\mathbf m}\cdot\mathbf S\), where \(\hat{\mathbf m}\) is the moment direction and \(B=100\) mEh the exchange splitting. The rotation \(R\) generated by \(\mathbf L+\mathbf S\) takes \(h\) for \(z\) into \(h\) for \(x\). If \(V\) is turned by the same \(R\), all eigenvalues are unchanged and the anisotropy is zero, as it must be.

If only the spin part of the frozen \(V\) is turned, the orbital stays pinned at \(m=-2\) along \(z\). The spin-orbit energy is \(\xi(-2)(\tfrac12)=-\xi\) for the moment along \(z\). For \(x\) it vanishes at leading order, since \(\langle\mathbf L\rangle\) and \(\langle\mathbf S\rangle\) are perpendicular. A spurious anisotropy close to \(\xi=2\) mEh results; the computed value is 2.003 mEh, or 54.5 meV.

In a crystal a rigid rotation is wrong as well, because the lattice holds part of \(n\). In the isolated pair, the rigid rotation that takes the moment from \(x\) to \(z\) would carry the occupied \(d_{xy}\) into \(d_{yz}\), outside the pair. The self-consistent state instead stays in the pair and acquires an imaginary part: \(\mathbf p\) turns by \(\arctan(\lambda/\Delta)\approx22^\circ\) in the abstract space of the Pauli matrices, an angle not to be compared with the \(90^\circ\) in real space. The occupation matrix has to be determined anew for each direction, and total energies compared.

Three points need care when this is done.

**Double counting.** The total energy is the eigenvalue sum plus \(E_U-\mathrm{Tr}(Vn)=\tfrac U2\mathrm{Tr}\,n^2\). In the isolated pair this term is \(U/2\) for every direction and cancels. In the hybridized pair it does not: eigenvalue sums taken in the two self-consistent potentials differ by 0.3555 mEh, against \(A=0.3573\) mEh.

**Slow convergence.** For weak \(\lambda\) in the isolated pair, with \(d_{xy}\) almost fully occupied, one diagonalization without mixing maps \(p_y\) to \(-(\lambda-Up_y)/(\Delta+U)\). Let \(x\) be \(p_y\) divided by its final value \(-\lambda/\Delta\). The map becomes \(x\to(1-r)+rx\), so \(1-x\) shrinks by the factor \(r\) at each step, and \(x=1-r^k\) after \(k\) steps from the \(x\) reference. At \(U=100\) mEh this is 0.09 after one step, 0.61 after ten and 0.99 after fifty. The first step from the \(x\) reference is the diagonalization in the potential frozen from \(x\), so a run stopped there has exactly the orbital moment of that frozen potential.

**Wrong solutions.** If \(U>|\mathbf b|\), the state \(\mathbf p=+\mathbf b/|\mathbf b|\) is also self-consistent, because \(\mathbf b-U\mathbf p\) then points against \(\mathbf b\) and the occupied level is the wrong orbital. It has the highest energy of all pure states of the pair, \(|\mathbf b|\) above the ground state, and in plain iteration a small deviation from it grows by the factor \(U/(U-|\mathbf b|)\) per step. For the moment along \(z\), where it lies \(D=10.77\) mEh too high, a run started with \(d_{x^2-y^2}\) occupied is pushed away by the spin-orbit term and reaches the ground state. For the moment along \(x\) nothing mixes the two orbitals, so the same start is already self-consistent and stays in the wrong one as long as the symmetry is kept exactly, \(\Delta=10\) mEh too high, about 26 times the anisotropy. An admixture of amplitude \(10^{-8}\) needs about 180 steps to lead the run out. The occupation matrices must therefore be inspected before two energies are subtracted. The numerical output below gives the main computed values.

## Computed values

```
inputs: delta = 10.0, xi = 2.0, lam = 4.0, U = 100.0 mEh
isolated pair, one electron: U, A, F_x, F_z (mEh), F_x/A, F_z/A
     0.0   0.3852   0.3852   0.3852   1.000   1.000
    10.0   0.3852   0.1980   0.5656   0.514   1.468
    50.0   0.3852   0.0666   0.6847   0.173   1.778
   100.0   0.3852   0.0364   0.7112   0.094   1.847
   200.0   0.3852   0.0190   0.7263   0.049   1.886
  true A at U = 100 mEh: 0.3852 mEh = 10.48 meV
  frozen F_x at U = 100 mEh: 0.0364 mEh = 0.99 meV
  frozen F_z at U = 100 mEh: 0.7112 mEh = 19.35 meV
  D = sqrt(delta^2+lam^2) = 10.7703 mEh
  <L_z>, moment along z: self-consistent -0.7428, frozen from x -0.0727 hbar
second-order law at lam = 0.1 mEh: U chi, F_x/A, F_z/A
  isolated  0.9091 0.0909 1.9090
  hybrid    0.9027 0.0973 1.9026
hybrid pair: ligand level -150 mEh, hopping 60 mEh, 3 electrons
  occupations, moment along x: x2-y2 0.0725, xy 1.0000
  lam = 4.0 mEh: A = 0.3573, F_x = 0.0361, F_z = 0.6576 mEh
  eigenvalue sums, each in its own potential: 0.3555 mEh
control functional, real part of n only:
  self-consistent 0.03636 mEh, frozen 0.03635 mEh
  relative error -3.00e-04; at half lam -7.51e-05
free d1 ion, exchange splitting 100 mEh, anisotropy:
  self-consistent, below 1e-8 mEh: True
  whole n rotated, below 1e-8 mEh: True
  only spin part rotated: 2.0031 mEh = 54.51 meV
weak-field orbital moment reached after k diagonalizations:
  k =  1: fraction 0.0909
  k = 10: fraction 0.6145
  k = 25: fraction 0.9077
  k = 50: fraction 0.9915
wrong-orbital self-consistent solution lies 10.7703 mEh above the ground state
```
